HEAT PEAK OF AN EVEN CHAIN AT ZERO PRESSURE: LÉVY TAILS AND THE SOUND CONE

1. Setting and conventions

- Model: infinite chain, even pair potential, pressure P = 0, mean stretch 0. Lattice spacing, particle mass and k_B are set to 1; x is the site label.
- Fields: stretch r, velocity u, energy deviation e. Sound speed c, temperature T, heat capacity per site C.
- Heat peak f(x,t): normalised correlation of e, with f(x,0) = δ(x). Transform: f̂(k,t) = ∫ e^(−ikx) f dx.
- Diffusivity: D(t) = ½ d⟨x²⟩/dt, with ⟨x²⟩ = ∫ x² f dx.
- Conductivity of a chain of length L: κ_L = C·D(t) taken at the sound transit time t = L/c.
- Given for this setting: f̂ = exp(−λ|k|^(3/2) t) in the scaling limit k → 0 at fixed |k|^(3/2) t. Section 5 derives it.

2. WRONG ATTEMPT (its result is false)

(W1) The scaling limit gives f(x,t) = (λt)^(−2/3) F(ξ), with ξ = x/(λt)^(2/3).
(W2) Hence ⟨x²⟩ = B (λt)^(4/3), with B = ∫ ξ² F(ξ) dξ a finite constant.
(W3) Hence D(t) = (2/3) B λ^(4/3) t^(1/3).
(W4) With t = L/c: κ_L ∝ L^(1/3). WRONG.

3. Symptom

Expand f̂ at small k. A finite second moment requires −∂²f̂/∂k² to stay finite as k → 0. Here

−∂²f̂/∂k² → (3/4) λt |k|^(−1/2) → ∞.

So the scaling function has no second moment at any t > 0, and B does not exist.

4. Faulty line

It is (W2). The Lévy function has the tail

F(ξ) → a |ξ|^(−5/2), a = 3/(4√(2π)) = 0.299.

Integrated up to |ξ| = Ξ, the second moment grows as 4a√Ξ. The scaling limit sends the sound cone |x| = ct to |ξ| = ∞, since

Ξ = ct/(λt)^(2/3) ∝ t^(1/3).

At finite t the cone cuts the tail. The supposed constant B therefore grows as √Ξ ∝ t^(1/6), and this factor is missing from (W2).

5. Mended derivation

Step 1: the driving current.
For an even potential P is odd in r, so P = −c²r to linear order. The energy current is Pu = −c²ru. Define the sound amplitudes

φ₊ = (cr − u)/√2 (moves right), φ₋ = (cr + u)/√2 (moves left).

Then j = Pu = (c/2)(φ₊² − φ₋²).

Heat has no self-coupling. The quadratic part of P is proportional to r·e, so the sound equations contain no product of two sound amplitudes. Products of sound and heat are dropped, because the two peaks separate at speed c. Sound is then diffusive, z' = 2: each peak is a Gaussian centred at ±ct with variance 2D_s t.

Step 2: the memory kernel.
Mode-coupling theory, with the bare heat diffusion set to zero, reads

∂f̂(k,t)/∂t = −k² ∫₀ᵗ M(k,s) f̂(k,t−s) ds.

M is the transformed current correlation divided by the variance CT² of e. Each sound amplitude has variance T. Gaussian factorisation gives a factor 2 per mode, and the squared Gaussian integrates to 1/√(8πD_s s). Therefore

M(k,s) = A s^(−1/2) cos(cks) exp(−D_s k² s/2), A = c²/(C√(8πD_s)).

Step 3: the Lévy peak.
The kernel oscillates on the time 1/(c|k|), while the peak decays on the time |k|^(−3/2)/λ. As k → 0 the first becomes short compared with the second, and the damping over it vanishes. Using ∫₀^∞ s^(−1/2) cos(cks) ds = √(π/(2c|k|)),

f̂ → exp(−λ|k|^(3/2) t), λ = A√(π/(2c)).

Step 4: the second moment, without the scaling limit.
Insert f̂ = 1 − k²⟨x²⟩/2 + … at fixed t:

d⟨x²⟩/dt = 2 ∫₀ᵗ M(0,s) ds = 4√t · A
⟨x²⟩ = (8/3) A t^(3/2)
D(t) = 2√t · A

κ_L = 2CA (L/c)^(1/2) ∝ L^(1/2).

Step 5: where the cone enters.
Drop the sound width, so that M moves weight by ±cs. Iterating the equation of Step 2 gives displacements whose times add up to at most t. Hence f = 0 for |x| > ct.

To first order in M, for 0 < |x| < ct,

f = A/(2c³) · [ (3/4) t (c/|x|)^(5/2) + (1/4)(c/|x|)^(3/2) ],

plus a delta peak of weight A/(2c²√t) at each of x = ±ct. The first term is the Lévy tail λt·a|x|^(−5/2). Contributions to ⟨x²⟩, in units of A t^(3/2):

Lévy tail clipped at the cone: 3/2
second interior term: 1/6
the two front peaks: 1
sum: 8/3

The sum agrees with Step 4. Clipping the Lévy tail at |x| = ct thus restores the power t^(3/2) and gives 9/16 of the prefactor; the fronts give 3/8.

6. Size of the error

Both exponents are now fixed: 1/3 (wrong) against 1/2 (mended). Suppose κ is known at L₀ = 1000 sites and is extrapolated to L₁ = 10⁶ sites.

Wrong growth factor: (L₁/L₀)^(1/3) = 10.0
Mended growth factor: (L₁/L₀)^(1/2) = 31.6
Ratio mended/wrong: (L₁/L₀)^(1/6) = 3.16

The wrong law puts the conductivity at L₁ too low by 68 percent. The parameters c, D_s and C cancel from this figure.

7. The same check for the whole family

Let a mode without self-coupling be driven by the square of a mode that moves relative to it and has exponent z' > 1. The overlap of the driving peak with itself decays as s^(−1/z'). Repeating Steps 3 and 4:

decay rate ∝ |k|^z, z = 1 + 1/z'
⟨x²⟩ ∝ t^(3−z)
κ_L ∝ L^(2−z) when the driven mode is heat and the driving modes are sound

A single driving mode also adds a phase odd in k, which makes the Lévy function asymmetric. For heat the phases of the two sound modes cancel.

- Diffusive sound, z' = 2: z = 3/2, κ_L ∝ L^(1/2).
- Sound in the KPZ (Kardar–Parisi–Zhang) class, z' = 3/2: z = 5/3, κ_L ∝ L^(1/3).

The slip replaces 2 − z by 2/z − 1. For the even chain at zero pressure this gives 1/3, which is the correct exponent for KPZ sound. The wrong answer therefore also assigns the chain to the wrong class. For KPZ sound the slip would give 1/5 instead of 1/3.

If each new mode in turn drives the next, at distinct velocities, the exponents run

2, 3/2, 5/3, 8/5, …

These are ratios of successive Fibonacci numbers. They lie alternately above and below the golden mean (1 + √5)/2 = 1.618 and converge to it.